# The pair-product action and its leading three-body error

Three equal particles on a line, whose paths start and end at $0$, $1$ and $2.5\,a$, have the action $U=0.5282642$ at imaginary time $\tau=0.1/E_0$. The sum of their three pair actions is $0.5285905$. The difference is $-3.263\times10^{-4}$, and at $\tau=0.05/E_0$ it is $-4.077\times10^{-5}$, smaller by a factor of $8.00$. For two particles the same comparison leaves a difference of $10^{-8}$, the last printed digit. The explanation lies in the covariances between pairs that share a particle, which are absent for two particles and grow as $\tau^3$ for three.

## Setting and conventions

Consider $N$ distinguishable particles without external field,

$$H=-\sum_i\lambda_i\nabla_i^2+V,\qquad V=\sum_{i<j}v(\mathbf r_{ij}),\qquad \lambda_i=\frac{\hbar^2}{2m_i},$$

with $\mathbf r_{ij}=\mathbf r_i-\mathbf r_j$ and $v$ even. The potential is bounded below and smooth, with derivatives of moderate growth; smoothness is needed for the expansion in $\tau$, not for the definition of the pair action. Write $R$ for all coordinates and define the action $U$ relative to free motion:

$$\rho(R,R';\tau)=\langle R|e^{-\tau H}|R'\rangle=\rho_0(R,R';\tau)\,e^{-U(R,R';\tau)} .$$

The free density matrix $\rho_0$ is a product over particles of Gaussians proportional to $\exp[-(\mathbf r_i'-\mathbf r_i)^2/4\lambda_i\tau]$.

The numerical example is one-dimensional, with $v(r)=\tfrac12kr^2+A\,e^{-r^2/2a^2}$, $k=1.0\,E_0/a^2$ and $A=0.5\,E_0$. The energy unit is $E_0=\hbar^2/(ma^2)$, so a particle of mass $m$ has $\lambda=0.5\,E_0a^2$.

## From the Trotter product to a bridge average

Divide $\tau$ into $M$ steps $\epsilon=\tau/M$. The Trotter formula gives

$$\rho(R,R';\tau)=\lim_{M\to\infty}\int dR_1\cdots dR_{M-1}\prod_{m=1}^{M}\rho_0(R_{m-1},R_m;\epsilon)\,e^{-\epsilon V(R_m)},$$

with $R_0=R$ and $R_M=R'$. Without the potential factors the integral equals $\rho_0(R,R';\tau)$. The product of free kernels divided by $\rho_0(R,R';\tau)$ is therefore a normalized probability density for paths from $R$ to $R'$, and

$$e^{-U}=\Big\langle \exp\Big(-\sum_{i<j}X_{ij}\Big)\Big\rangle,\qquad X_{ij}=\int_0^\tau v(\mathbf r_{ij}(t))\,dt. \tag{1}$$

This is the Feynman-Kac average.

The path statistics follow from unconstrained Brownian motion. Let $w(t)$ be one Cartesian component of the displacement of particle $i$, with covariance $2\lambda_i\min(t,s)$, and set $b(t)=w(t)-(t/\tau)w(\tau)$. Then $\langle b(t)w(\tau)\rangle=2\lambda_i(t-t)=0$. For Gaussian variables this means that $b$ is independent of the end point. Fixing $w(\tau)$ to the required displacement thus leaves a straight line plus $b(t)$, with

$$\langle b(t)b(s)\rangle=2\lambda_i\Big[\min(t,s)-\frac{ts}{\tau}-\frac{ts}{\tau}+\frac{ts}{\tau}\Big]=2\lambda_i\,g(t,s),\qquad g=\min(t,s)-\frac{ts}{\tau}. \tag{2}$$

Different particles and different components are independent.

## The pair-product approximation

The exponential in (1) is a product over pairs. The approximation replaces the average of this product by the product of averages:

$$e^{-U_2}=\prod_{i<j}e^{-u_{ij}},\qquad e^{-u_{ij}}=\langle e^{-X_{ij}}\rangle. \tag{3}$$

Each factor is a one-body problem. The difference $\mathbf b_i-\mathbf b_j$ of two independent bridges is Gaussian with covariance $2(\lambda_i+\lambda_j)g$ per component. It is the bridge of a single particle with $\lambda_{ij}=\lambda_i+\lambda_j$, which is $\hbar^2$ over twice the reduced mass. Reading (1) backwards for that particle gives

$$e^{-u_{ij}}=\frac{\langle\mathbf r_{ij}|e^{-\tau h_{ij}}|\mathbf r_{ij}'\rangle}{\langle\mathbf r_{ij}|e^{\tau\lambda_{ij}\nabla^2}|\mathbf r_{ij}'\rangle},\qquad h_{ij}=-\lambda_{ij}\nabla^2+v(\mathbf r). \tag{4}$$

The numerator can be computed from eigenstates of $h_{ij}$. For a displacement $d$ of the relative coordinate, division by the free kernel multiplies rounding errors by $e^{d^2/4\lambda_{ij}\tau}$. A table of $u_{ij}$ should therefore stop where this factor consumes the working precision; such displacements have correspondingly small free weight.

**Two particles.** For $N=2$ the product in (1) has one factor. Nothing is replaced in (3), so $U=U_2$ for every $\tau$ and all end points. In Hamiltonian terms, the centre of mass moves freely and its factor cancels between $\rho$ and $\rho_0$. For $\lambda=0.5$ and $0.2\,E_0a^2$, $\tau=0.2/E_0$ and displaced end points, propagation of both particles in the laboratory frame gives $U=0.13725060$, and the relative-motion eigenstates give $0.13725061$.

**Disjoint pairs.** If only pairs without a common particle interact, for instance 12 and 34, their bridges are independent and the average factorizes. The pair product is again exact. What it misses requires at least two interacting pairs with a particle in common.

An external field $\phi(\mathbf r_i)$ changes the two-particle statement, because the integral of $\phi$ along the path of particle $i$ is correlated with $X_{ij}$. Multiplying exact one-body factors by free-space pair factors is then an approximation even for $N=2$.

## The leading error as a covariance

Take logarithms and use the cumulant expansion $\ln\langle e^{-X}\rangle=-\langle X\rangle+\tfrac12\mathrm{Var}(X)-\dots$ For $X=\sum_pX_p$, where $p$ labels pairs,

$$\mathrm{Var}\Big(\sum_pX_p\Big)=\sum_p\mathrm{Var}(X_p)+2\sum_{p<q}\mathrm{Cov}(X_p,X_q).$$

The means and single-pair variances also occur in $-U_2=\sum_p\ln\langle e^{-X_p}\rangle$ and cancel. The factor $2$ cancels the $\tfrac12$, leaving

$$U-U_2=-\sum_{p<q}\mathrm{Cov}(X_p,X_q)+\text{mixed cumulants of third and higher order}. \tag{5}$$

Disjoint pairs have zero covariance. Consider pairs $ij$ and $ik$, which share particle $i$. To first order in the fluctuations about the straight path,

$$X_{ij}\simeq\text{const}+\int_0^\tau \nabla_iv_{ij}(t)\cdot[\mathbf b_i(t)-\mathbf b_j(t)]\,dt,$$

where the gradient is taken on the straight path. The same form holds for $X_{ik}$. In the product only $\mathbf b_i$ is correlated with itself, since $\mathbf b_j$ and $\mathbf b_k$ are independent of each other and of $\mathbf b_i$. With (2),

$$\mathrm{Cov}(X_{ij},X_{ik})\simeq2\lambda_i\int_0^\tau\!\!\int_0^\tau g(t,s)\,\nabla_iv_{ij}(t)\cdot\nabla_iv_{ik}(s)\,dt\,ds. \tag{6}$$

At leading order the gradients may be evaluated at the midpoint $\bar R=(R+R')/2$ and taken outside the integral. The remaining integral is elementary:

$$\int_0^\tau g(t,s)\,ds=\frac{t^2}{2}+t(\tau-t)-\frac{t\tau}{2}=\frac{t(\tau-t)}{2},\qquad \int_0^\tau\frac{t(\tau-t)}{2}\,dt=\frac{\tau^3}{12}.$$

Multiplication by $2\lambda_i$ gives the coefficient $\lambda_i\tau^3/6$, so

$$U-U_2=-\frac{\tau^3}{6}W(\bar R)+O(\tau^4),\qquad W=\sum_i\lambda_i\sum_{\substack{j<k\\ j,k\ne i}}\nabla_iv_{ij}\cdot\nabla_iv_{ik}. \tag{7}$$

The stated order assumes thermal displacements, $R'-R=O(\sqrt\tau)$. Both $\rho$ and the pair product are symmetric under $R\leftrightarrow R'$, so at fixed midpoint the error is even in $R'-R$. The linear term, which would be of order $\tau^{7/2}$, is therefore absent, and the quadratic one is of order $\tau^4$.

The sign has a direct meaning. If $j$ and $k$ push particle $i$ in the same direction, one excursion of its path lowers both potential energies. The two weights are then positively correlated, the average of their product exceeds the product of their averages, and this term lowers $U$ relative to $U_2$. Opposing forces give a term of the reverse sign. The sign of $U-U_2$ at leading order is decided by the sum of all such terms in $W$.

For coding, $W$ needs no loop over triples. Squaring $\mathbf G_i=\sum_{j\ne i}\nabla_iv_{ij}$ produces the diagonal terms plus twice the wanted products, hence

$$W=\frac12\sum_i\lambda_i\Big(|\mathbf G_i|^2-\sum_{j\ne i}|\nabla_iv_{ij}|^2\Big).$$

## The next order and the range of validity

The next term shows when (7) can be trusted. Take the diagonal element in one dimension with equal $\lambda$, and let primes denote derivatives with respect to $r_{ij}=r_i-r_j$. Put $\xi_{ij}=b_i-b_j$; then $\langle\xi_{ij}(t)\xi_{ik}(s)\rangle=2\lambda g(t,s)$ and $\langle\xi_{ik}(s)^2\rangle=4\lambda g(s,s)$. Products of one odd and one even power of the fluctuations average to zero. At second order in $g$ two kinds of term remain.

The linear term of one pair meets the cubic term of the other. Since $\langle\xi_{ij}\xi_{ik}^3\rangle=3\langle\xi_{ik}^2\rangle\langle\xi_{ij}\xi_{ik}\rangle$, the integrand is

$$\tfrac16v_{ij}'v_{ik}'''\cdot3\cdot4\lambda g(s,s)\cdot2\lambda g(t,s)=4\lambda^2v_{ij}'v_{ik}'''\,g(s,s)g(t,s),$$

plus the same with $j$ and $k$ exchanged. The quadratic terms give

$$\tfrac14v_{ij}''v_{ik}''\cdot2[2\lambda g(t,s)]^2=2\lambda^2v_{ij}''v_{ik}''\,g(t,s)^2.$$

The integrals are

$$\iint g(s,s)g(t,s)\,dt\,ds=\int_0^\tau\frac{s^2(\tau-s)^2}{2\tau}ds=\frac{\tau^4}{60},$$

$$\iint g^2\,dt\,ds=2\int_0^\tau\Big(1-\frac s\tau\Big)^2\frac{s^3}{3}\,ds=\frac{\tau^4}{90}.$$

The covariance of this pair of pairs is therefore

$$\frac{\lambda\tau^3}{6}v_{ij}'v_{ik}'+\lambda^2\tau^4\Big[\frac{v_{ij}'v_{ik}'''+v_{ij}'''v_{ik}'}{15}+\frac{v_{ij}''v_{ik}''}{45}\Big]+\dots \tag{8}$$

Mixed third cumulants come later. The linear parts of the $X_p$ are jointly Gaussian and have no third cumulant, so at least one curvature is needed. The lowest term has three time integrals and two factors of $g$, which makes $\tau^5$.

Relative to the first term of (8), a third-derivative term is $\tfrac25\lambda\tau\,v'''/v'$. For a repulsion $v\propto r^{-n}$ this equals $\tfrac25(n+1)(n+2)\lambda\tau/r^2$. The expansion fails when the separation is no longer large compared with $\sqrt{\lambda\tau}$ times a factor that grows with $n$. Near a hard core or a Coulomb singularity, (7) is thus not a uniform error estimate, although (4) may remain well defined and the two-particle statement then still holds.

## Reading the three-particle numbers

In the opening example $v'(r)>0$ for $r>0$. Each outer particle feels two parallel forces and the middle one feels opposing forces:

$$W=\lambda\,[\,v'(1)v'(2.5)-v'(1)v'(1.5)+v'(2.5)v'(1.5)\,]=1.950\,E_0^3,$$

with arguments in units of $a$. At $\tau=0.1/E_0$ equation (7) predicts

$$U-U_2\simeq-\frac{(0.1)^3\times1.950}{6}=-3.250\times10^{-4},$$

against the computed $-3.263\times10^{-4}$.

The ratios of computed to predicted error are $0.9965$, $1.0040$ and $1.0034$ at $\tau=0.2$, $0.1$ and $0.05/E_0$. They do not approach 1 monotonically, and a linear extrapolation from the last two gives $1.0029$. A correction quadratic in $\tau$ would produce such behaviour; the parabola through all three ratios has the intercept

$$\frac{8(1.0034)-6(1.0040)+0.9965}{3}\approx1.000,$$

uncertain by about $0.0003$ from the rounding of the ratios.

Three points determine a parabola, so its shape is not tested here; its intercept agrees with (7).

Sampled bridges show the mechanism itself. At $\tau=0.1/E_0$ the covariances of pairs sharing a particle sum to $(3.269\pm0.022)\times10^{-4}$, which matches the missing action. With a fourth particle added, the covariance of the disjoint pairs 12 and 34 is $(1.6\pm4.8)\times10^{-7}$, compatible with zero.

The mass factors and the midpoint rule were tested with $\lambda=0.5$, $0.3$ and $0.2\,E_0a^2$ and thermally displaced end points. The ratios are $1.0079$ and $1.0062$ at $\tau=0.1$ and $0.05/E_0$, with linear extrapolation $1.0045$. This lies within the test's tolerance of $0.02$. The remaining $0.0045$ may again come from quadratic terms, but two points cannot show that.

## Error of a complete path

A simulation at inverse temperature $\beta$ multiplies $P$ slices with $\tau=\beta/P$. By (7), one pair-product slice is

$$\rho_0e^{-U_2}=\rho\,e^{-(U_2-U)}=\rho\,\Big[1-\frac{\tau^3}{6}W(\bar R)+O(\tau^4)\Big].$$

Insert the error in one slice and leave the others exact. The contribution to the trace is

$$-\frac{\tau^3}{6}\int dR\,dR'\,W(\bar R)\,\rho(R,R';\tau)\,\rho(R',R;\beta-\tau).$$

Now $W(\bar R)=\tfrac12[W(R)+W(R')]$ up to terms quadratic in $R'-R$, which are of relative order $\tau$. The weight is symmetric in $R$ and $R'$, so each half gives the same integral. Integrating over the other end point joins the two density matrices into $\rho(R,R;\beta)$, and the contribution is $-(\tau^3/6)Z\langle W\rangle$. There are $P=\beta/\tau$ slices, while errors in two slices contribute at order $P^2\tau^6=\beta^2\tau^4$. With $F=-\beta^{-1}\ln Z$,

$$F_P-F=\frac{\tau^2}{6}\langle W\rangle+O(\tau^3). \tag{9}$$

The trace is over relative coordinates, since the free centre of mass cancels in the difference.

For three equal particles at $\beta=1/E_0$, diagonalization gives $\langle W\rangle=0.4912\,E_0^3$. With $P=12$,

$$\frac{0.4912}{6\times12^2}\,E_0=5.685\times10^{-4}\,E_0,$$

while the computed free-energy error is $5.525\times10^{-4}\,E_0$. The ratios for $P=3$, $6$ and $12$ are $0.899$, $0.946$ and $0.972$. Their distance from 1 falls by nearly a factor of two at each doubling, as an $O(\tau^3)$ correction in (9) requires, and they extrapolate to $0.9998$.

The primitive action, with half of $\tau V$ at each end of a slice, gives $-1.726\times10^{-3}\,E_0$ at $P=12$. In this model its error is 3.1 times larger in magnitude and of opposite sign. The observed powers of $\tau$ between $P=6$ and $12$ are $1.96$ for the pair action and $1.99$ for the primitive one. The pair action thus reduces the coefficient here, not the order.

## Use in a simulation

Equation (7) suggests the corrected action $U_2-\tfrac{\tau^3}{6}W$, with $W$ at the midpoint or averaged over the two ends; the choices differ at order $\tau^4$. By the counting above, its global error is $O(\tau^3)$ for smooth potentials. This correction was not run in the example. It raises the weight wherever $W>0$, so near a steep core, where the expansion has failed, it can favour configurations that the true weight suppresses.

Without the correction, an average of $W$ over sampled configurations, inserted in (9), estimates the free-energy error at leading order. For an external field treated by exact one-body factors, the same covariance adds $\sum_i\lambda_i\nabla_i\phi\cdot\mathbf G_i$ to $W$.

For identical particles, $\rho$ is first approximated for distinguishable ones and then summed over permutations of the end points, with the sign of the permutation for fermions. For two particles this sum is still exact. For more, a permuted term with end points far apart on the thermal scale lies outside the assumption $R'-R=O(\sqrt\tau)$ behind (7).

The numerical output below lists the inputs and results.

## Numerical output

Computed output:

```
Model units: length a, energy E0 = hbar^2/(m a^2)
spring constant k = 1.0 E0/a^2, core height A = 0.5 E0
Two particles, lambda = 0.5 and 0.2 E0 a^2, tau = 0.2 /E0
  start [0. 1.] a, end [0.3 0.8] a
  action U, lab-frame propagation  = 0.13725060
  action u, relative-motion states = 0.13725061
Three particles, lambda = 0.5 E0 a^2, at [0.  1.  2.5] a
  W = 1.95019 E0^3
  tau = 0.20 /E0: U = 1.0614794, U2 = 1.0640705
    U-U2 = -2.5911e-03, leading term = -2.6003e-03, ratio = 0.9965
  tau = 0.10 /E0: U = 0.5282642, U2 = 0.5285905
    U-U2 = -3.2632e-04, leading term = -3.2503e-04, ratio = 1.0040
  tau = 0.05 /E0: U = 0.2631330, U2 = 0.2631737
    U-U2 = -4.0769e-05, leading term = -4.0629e-05, ratio = 1.0034
  ratio extrapolated to tau = 0: 1.0029
  observed power of tau (0.10 to 0.05): 3.001
Unequal masses, lambda = 0.5, 0.3, 0.2 E0 a^2, displaced ends
  ratio at tau = 0.10, 0.05 /E0: 1.0079, 1.0062
  extrapolated ratio: 1.0045
Sampled bridges: 100000 paths, 20 slices, tau = 0.1 /E0
  U from Feynman-Kac average = 0.52810 +- 0.00014
  sum of shared-pair covariances = 3.269e-04 +- 2.2e-06
  covariance of pairs 12 and 34  = 1.6e-07 +- 4.8e-07
Relative motion of three equal particles, beta = 1 /E0
  F = 2.429067 E0, <W> = 0.49118 E0^3
  P = 3: F_P-F pair = 8.1778e-03 E0, primitive = -2.6848e-02 E0
    leading pair term = 9.0960e-03 E0, ratio = 0.8991
  P = 6: F_P-F pair = 2.1504e-03 E0, primitive = -6.8636e-03 E0
    leading pair term = 2.2740e-03 E0, ratio = 0.9457
  P = 12: F_P-F pair = 5.5245e-04 E0, primitive = -1.7259e-03 E0
    leading pair term = 5.6850e-04 E0, ratio = 0.9718
  pair ratio extrapolated to tau = 0: 0.9998
  observed powers of tau: pair 1.961, primitive 1.992
no test failed
```
